\section*{Piezoelectric stiffening of sound in AlN versus propagation angle}

\section{Two waves that gain nothing}

Take rounded constants typical of AlN and send plane sound waves at right angles to the crystal's $c$ axis. Purely elastic theory gives the moduli $\rho v^2=400$, $130$ and $120$ GPa for the three polarizations. With piezoelectricity included they are $400$, $130$ and $122.0$ GPa. One wave has gained $2.0$ GPa and the other two nothing, although the longitudinal wave also polarizes the crystal, through $e_{31}$. Along $c$ the longitudinal wave gains $25.4$ GPa and both shear waves gain nothing.

A tempting scheme for computing such numbers has three moves: replace the elastic constants by those at zero electric displacement, diagonalize the usual $3\times3$ acoustic matrix, and compare the sorted eigenvalues with the purely elastic ones. The first and last moves both fail.

The constants used throughout are rough values:
\begin{align}
(c_{11},c_{12},c_{13},c_{33},c_{44})&=(400,140,110,390,120)\ \text{GPa},\nonumber\\
(e_{15},e_{31},e_{33})&=(-0.4,-0.6,1.5)\ \text{C/m}^2,\nonumber
\end{align}
with $\varepsilon_{11}=9\varepsilon_0=7.97\times10^{-11}$ F/m, $\varepsilon_{33}=10\varepsilon_0$ and $\rho=3260$ kg/m$^3$. Stiffnesses are at constant electric field, permittivities at constant strain. The Voigt shear strains are engineering strains, for example $S_5=2S_{xz}$.

\section{First failure: the wrong electrical condition}

The linear constitutive laws are
\begin{equation}
T_{ij}=c_{ijkl}S_{kl}-e_{kij}E_k,\qquad D_i=e_{ikl}S_{kl}+\varepsilon_{ik}E_k .
\label{laws}
\end{equation}
Setting all of $\mathbf D$ to zero gives $E_i=-(\varepsilon^{-1})_{ik}e_{kmn}S_{mn}$, and the stress law then has the stiffness $c_{ijkl}+e_{mij}(\varepsilon^{-1})_{mn}e_{nkl}$. For a longitudinal wave along $x$, with $z$ along $c$, this predicts a gain
\[
\frac{e_{31}^2}{\varepsilon_{33}}=\frac{0.36}{8.85\times10^{-11}}\ \text{Pa}=4.1\ \text{GPa},
\]
where the correct gain is zero.

The condition is too strong. This wave produces a polarization along $z$ that varies along $x$. Its divergence vanishes, so there is no charge and no electrostatic field. In an insulator Gauss's law demands $\nabla\cdot\mathbf D=0$, which for a plane wave constrains only the component of $\mathbf D$ along the propagation direction. The scheme must therefore start from the field equations.

Assume an unbounded, lossless, insulating crystal and a quasi-static field $\mathbf E=-\nabla\phi$. The equations are $\rho\ddot u_i=\partial_jT_{ij}$ and $\partial_iD_i=0$. Because $c_{ijkl}$ and $e_{ikl}$ are symmetric in $k,l$, the strain $S_{kl}$ may be replaced by $\partial_lu_k$:
\begin{align}
\rho\ddot u_i&=c_{ijkl}\,\partial_j\partial_lu_k+e_{kij}\,\partial_j\partial_k\phi,\\
0&=e_{ikl}\,\partial_i\partial_lu_k-\varepsilon_{ik}\,\partial_i\partial_k\phi .
\end{align}
Insert $\mathbf u=\mathbf U e^{i(k\mathbf n\cdot\mathbf x-\omega t)}$ and $\phi=\Phi e^{i(k\mathbf n\cdot\mathbf x-\omega t)}$, with $\mathbf n$ a unit vector. Two space derivatives give $-k^2$ times two components of $\mathbf n$, and two time derivatives give $-\omega^2$. Dividing by $-k^2$ and writing $v=\omega/k$,
\begin{equation}
\rho v^2\,\mathbf U=\Gamma^E\mathbf U+\boldsymbol\gamma\,\Phi,\qquad
0=\boldsymbol\gamma\cdot\mathbf U-\varepsilon_n\Phi,
\label{pair}
\end{equation}
where
\begin{equation}
\Gamma^E_{ik}=c_{ijkl}n_jn_l,\quad \gamma_i=e_{kij}n_kn_j,\quad \varepsilon_n=\varepsilon_{ik}n_in_k .
\end{equation}
Since $\varepsilon_n>0$, the second equation gives $\Phi=\boldsymbol\gamma\cdot\mathbf U/\varepsilon_n$, and the first becomes
\begin{equation}
\rho v^2\,\mathbf U=\Gamma\,\mathbf U,\qquad
\Gamma=\Gamma^E+\frac{\boldsymbol\gamma\boldsymbol\gamma^{T}}{\varepsilon_n}.
\label{gamma}
\end{equation}
This is the stiffened Christoffel matrix. The added term is positive semidefinite, so no ordered eigenvalue falls. Its rank is one, or zero if $\boldsymbol\gamma=0$, because a plane wave has a single potential amplitude: a displacement perpendicular to $\boldsymbol\gamma$ makes no charge.

\section{What the crystal symmetry leaves}

AlN has the wurtzite structure, class $6mm$. Under a rotation by $\alpha$ about $c$, tensor components can be combined into quantities that acquire a phase $e^{im\alpha}$, with $|m|$ no larger than the tensor's rank. A sixfold axis keeps only those with $m$ a multiple of six. The ranks here are at most four, so $m=0$ alone survives, and the elastic, piezoelectric and dielectric tensors are unchanged by every rotation about $c$. One propagation plane therefore represents all azimuths.

The surviving constants follow from the invariants. A coupling linear in field and strain can contain $E_zS_{zz}$, $E_z(S_{xx}+S_{yy})$ and $E_xS_{xz}+E_yS_{yz}$, with coefficients $e_{33}$, $e_{31}$ and, in Voigt strains, $e_{15}=e_{24}$. The remaining rotational invariant, $E_xS_{yz}-E_yS_{xz}$, changes sign under a mirror containing $c$ and is excluded. In particular, no field component couples to $S_{xy}$.

The elastic energy similarly has five invariants. Its part in the basal strains is
\[
\tfrac14(c_{11}+c_{12})(S_1+S_2)^2+\tfrac14(c_{11}-c_{12})(S_1-S_2)^2+\tfrac12c_{66}S_6^2 .
\]
With $S_6=2S_{xy}$, the last two terms must form a multiple of the invariant $(S_{xx}-S_{yy})^2+4S_{xy}^2$, which requires $c_{66}=(c_{11}-c_{12})/2=130$ GPa.

Let $\theta$ be the angle from $c$ and $\mathbf n=(s,0,q)$, with $s=\sin\theta$ and $q=\cos\theta$. Summing over the indices gives
\begin{align}
\Gamma^E_{11}&=c_{11}s^2+c_{44}q^2, &
\Gamma^E_{33}&=c_{44}s^2+c_{33}q^2,\nonumber\\
\Gamma^E_{13}&=(c_{13}+c_{44})sq, &
\Gamma^E_{22}&=c_{66}s^2+c_{44}q^2 .
\label{entries}
\end{align}
In $\Gamma^E_{13}$ the two terms are $c_{1133}n_1n_3$ and $c_{1331}n_3n_1$. The mirror $y\to-y$ makes $\Gamma^E_{12}=\Gamma^E_{23}=0$. For the electrical part,
\begin{align}
\gamma_1&=e_{113}n_1n_3+e_{311}n_3n_1=(e_{15}+e_{31})sq,\nonumber\\
\gamma_3&=e_{131}n_1^2+e_{333}n_3^2=e_{15}s^2+e_{33}q^2,
\label{gam}
\end{align}
with $\gamma_2=0$ and $\varepsilon_n=\varepsilon_{11}s^2+\varepsilon_{33}q^2$.

\section{The basal plane and the $c$ axis}

At $\theta=90^\circ$, $s=1$ and $q=0$. Then $\Gamma^E$ is diagonal, $\boldsymbol\gamma=(0,0,e_{15})$ and $\varepsilon_n=\varepsilon_{11}$, so
\begin{equation}
\rho v^2=c_{11},\qquad c_{66},\qquad c_{44}+\frac{e_{15}^2}{\varepsilon_{11}}
\label{basal}
\end{equation}
for polarizations along $x$, $y$ and $z$. By rotational symmetry this holds for every direction in the basal plane. Within the model, only the shear wave polarized along $c$ is stiffened there, whatever the values of $e_{31}$ and $e_{33}$. Numerically,
\[
\frac{e_{15}^2}{\varepsilon_{11}}=\frac{0.16}{7.97\times10^{-11}}\ \text{Pa}=2.01\ \text{GPa}.
\]
Diagonalizing the pair (\ref{pair}) as a $4\times4$ problem, without eliminating $\Phi$, gives the same $2.01$ GPa. The test was repeated for 40 random basal directions, each with its own material constants varied by up to $20\%$; the moduli agreed with (\ref{basal}) within the test's tolerance, which is at most $0.005$ GPa.

The quantity $e_{15}^2/\varepsilon_{11}$ is added to the modulus, not to the speed. With $K^2=e_{15}^2/(\varepsilon_{11}c_{44})=2.01/120=1.67\%$, the speed is multiplied by $\sqrt{1+K^2}$. It rises by $0.83\%$, from $6067$ to $6118$ m/s. Relative to the stiffened modulus, the electrical share is $K^2/(1+K^2)=1.65\%$.

At $\theta=0$, $\boldsymbol\gamma=(0,0,e_{33})$. Now $z$ is the longitudinal direction, so that wave gains $e_{33}^2/\varepsilon_{33}=2.25/(8.85\times10^{-11})$ Pa $=25.4$ GPa. The two shear waves stay at $c_{44}$.

\section{Second failure: sorting by size}

Between these limits the $y$-polarized shear wave, called SH, separates from the other two. Its modulus is $\Gamma^E_{22}$ and it is unstiffened at every angle. The other two waves are polarized in the plane of $\mathbf n$ and $c$. With
\[
A=\Gamma^E_{11}+\frac{\gamma_1^2}{\varepsilon_n},\quad
B=\Gamma^E_{33}+\frac{\gamma_3^2}{\varepsilon_n},\quad
C=\Gamma^E_{13}+\frac{\gamma_1\gamma_3}{\varepsilon_n},
\]
the condition $(A-\lambda)(B-\lambda)=C^2$ is a quadratic equation for $\lambda=\rho v^2$, with roots
\begin{equation}
\lambda_\pm=\frac{A+B}{2}\pm\sqrt{\left(\frac{A-B}{2}\right)^2+C^2}.
\label{roots}
\end{equation}
The upper root is the quasi-longitudinal wave L, the lower the quasi-shear wave S. They could meet only where $C=0$ and $A=B$ together. Here $C$ is positive for $0<\theta<90^\circ$: the elastic part is $230\,sq$ GPa, while the piezoelectric part is at most $1.0\times1.5\,sq/(7.97\times10^{-11})$ Pa $\approx19\,sq$ GPa in magnitude. At the two end angles $A\ne B$. The sign in (\ref{roots}) therefore labels these two waves without ambiguity.

SH and S, by contrast, are free to cross, since no matrix element connects them. They do so here because S starts above SH near the $c$ axis and ends below it in the basal plane, where $c_{66}>c_{44}+e_{15}^2/\varepsilon_{11}$. That margin is small and depends on the constants chosen: with $c_{44}=129$ GPa only the unstiffened crossing remains and with $135$ GPa neither does, while for $c_{44}$ between $116$ and $125$ GPa the stiffened crossing moves from $68^\circ$ to $75^\circ$. At $60^\circ$ S is the faster, $6486$ against $6254$ m/s; at $75^\circ$ it is the slower, $6210$ against $6299$ m/s. The crossing lies at $69.83^\circ$ without stiffening and at $69.90^\circ$ with it. A list sorted by size assigns the gain of S to the middle wave on one side and to the slowest on the other. Between the two crossing angles it goes further wrong. There the bare order is S below SH and the stiffened order is SH below S, so subtracting sorted lists gives both entries a positive gain, although SH has none.

The scheme that avoids both failures is as follows.
\begin{enumerate}
\item Build $\Gamma^E$, $\boldsymbol\gamma$ and $\varepsilon_n$ from (\ref{entries}) and (\ref{gam}).
\item Set the SH modulus to $\Gamma^E_{22}$.
\item Find L and S from (\ref{roots}), once with $\boldsymbol\gamma$ and once with $\boldsymbol\gamma=0$.
\item Subtract moduli that carry the same label.
\end{enumerate}
Where no symmetry separates SH from the other two waves, step 2 is not available, and the full matrix (\ref{gamma}) must be diagonalized and the polarizations followed from angle to angle.

\section{A direction worked by hand}

At $\theta=30^\circ$, $s^2=0.25$, $q^2=0.75$ and $sq=0.433$. Equation (\ref{entries}) gives
\[
\Gamma^E_{11}=100+90=190,\qquad \Gamma^E_{33}=30+292.5=322.5
\]
and $\Gamma^E_{13}=230\times0.433=99.59$, all in GPa. From (\ref{gam}), $\gamma_1=-0.433$ and $\gamma_3=-0.1+1.125=1.025$ C/m$^2$, while $\varepsilon_n=8.633\times10^{-11}$ F/m. The additions to the three entries are $2.17$, $12.17$ and $-5.14$ GPa, so
\[
A=192.17,\qquad B=334.67,\qquad C=94.45\ \text{GPa}.
\]
Hence
\[
\lambda_\pm=263.42\pm\sqrt{71.25^2+94.45^2}=263.42\pm118.31\ \text{GPa},
\]
or $381.73$ and $145.11$ GPa. The bare values are $375.87$ and $136.64$ GPa. Subtracting before rounding, L gains $5.87$ GPa and S gains $8.48$ GPa: away from the special directions, both waves are stiffened.

\section{How the stiffening is shared}

The division between L and S becomes clear in the basis of the bare polarizations $\mathbf u_L,\mathbf u_S$, with bare moduli $\Lambda_L>\Lambda_S$. Define $g_L=\boldsymbol\gamma\cdot\mathbf u_L$ and $g_S=\boldsymbol\gamma\cdot\mathbf u_S$. The eigenvalue condition is
\begin{equation}
\left(\Lambda_L+\frac{g_L^2}{\varepsilon_n}-\lambda\right)
\left(\Lambda_S+\frac{g_S^2}{\varepsilon_n}-\lambda\right)
=\left(\frac{g_Lg_S}{\varepsilon_n}\right)^2 .
\label{sec}
\end{equation}
The trace of the matrix fixes the total gain:
\begin{equation}
\Delta\lambda_L+\Delta\lambda_S=\frac{g_L^2+g_S^2}{\varepsilon_n}=\frac{|\boldsymbol\gamma|^2}{\varepsilon_n}.
\label{sum}
\end{equation}
For the L root, divide (\ref{sec}) by its second factor and change both signs:
\[
\lambda-\Lambda_L-\frac{g_L^2}{\varepsilon_n}
=\frac{(g_Lg_S/\varepsilon_n)^2}{\lambda-\Lambda_S-g_S^2/\varepsilon_n}.
\]
The numerator is already of second order in $1/\varepsilon_n$, so the denominator may be replaced by its leading value $\Lambda_L-\Lambda_S$. Thus
\begin{equation}
\Delta\lambda_L\simeq\frac{g_L^2}{\varepsilon_n}+\frac{(g_Lg_S/\varepsilon_n)^2}{\Lambda_L-\Lambda_S},
\end{equation}
and by (\ref{sum}) the second-order term enters $\Delta\lambda_S$ with a minus sign. The electrical term mixes the two polarizations, and the mixing pushes their moduli apart. At $30^\circ$, $g_L=0.699$ and $g_S=-0.866$ C/m$^2$ give first-order gains of $5.66$ and $8.68$ GPa and a second-order term of $0.205$ GPa. The estimates $5.86$ and $8.48$ GPa differ from the full results by less than $0.01$ GPa.

Equation (\ref{sec}) also shows when a wave gains nothing. Putting $\lambda=\Lambda_L$ and cancelling the common term $(g_Lg_S/\varepsilon_n)^2$ leaves $g_L^2(\Lambda_S-\Lambda_L)/\varepsilon_n=0$. For the present constants the total gain is far smaller than $\Lambda_L-\Lambda_S$ at every angle, so the two roots keep their order. L is then unstiffened if and only if $g_L=0$; the same argument applies to S. The other wave then takes the whole sum (\ref{sum}).

This happens on two oblique cones as well as along $c$ and in the basal plane. Their angles can be estimated by taking L as purely longitudinal, $\mathbf u_L\approx\mathbf n$, and $\mathbf u_S\approx(q,0,-s)$:
\begin{align}
g_L&\approx q\left[(2e_{15}+e_{31})s^2+e_{33}q^2\right],\nonumber\\
g_S&\approx s\left[(e_{15}+e_{31}-e_{33})q^2-e_{15}s^2\right].
\end{align}
The brackets vanish at $\tan^2\theta=1.5/1.4$ and $\tan^2\theta=2.5/0.4$, or $46.0^\circ$ and $68.2^\circ$. With the true polarizations the angles are $45.7^\circ$, where S alone gains $6.3$ GPa, and $67.6^\circ$, where L alone gains $1.7$ GPa. In this estimate the first cone exists because $2e_{15}+e_{31}$ and $e_{33}$ have opposite signs.

The S gain thus starts at zero on the $c$ axis, reaches $8.89$ GPa near $34^\circ$, vanishes at $67.6^\circ$ and returns to $2.0$ GPa in the basal plane. Refining the angular mesh from $1^\circ$ to $0.1^\circ$ moves the maximum by $0.004$ GPa. The SH--S crossing lies about $2^\circ$ from the cone where S is unstiffened, so the small S gain there moves it by only $0.07^\circ$. These angles belong to the chosen constants. As $|e_{15}|$ goes from $0.3$ to $0.5$ C/m$^2$, the L cone moves from about $48^\circ$ to $44^\circ$, the S cone from $70^\circ$ to $66^\circ$, and the shift of the crossing grows from under $0.01^\circ$ to $0.3^\circ$; with $e_{15}=+0.4$ C/m$^2$ neither cone exists.

\section{Where the electrical assumptions fail}

The quasi-static field has no component transverse to $\mathbf n$. The full Maxwell equations allow one. For the basal longitudinal wave, $\nabla\times\nabla\times\mathbf E=-\mu_0\ddot{\mathbf D}$ gives $k^2E_z=\mu_0\omega^2D_z$, with $D_z=e_{31}S_1+\varepsilon_{33}E_z$. Dividing by $k^2$ and solving,
\[
E_z=\frac{\mu_0v^2e_{31}}{1-\mu_0\varepsilon_{33}v^2}\,S_1 .
\]
The stress $T_1=c_{11}S_1-e_{31}E_z$ then has the modulus
\begin{equation}
c_{11}-\frac{\mu_0v^2e_{31}^2}{1-\mu_0\varepsilon_{33}v^2}.
\end{equation}
The change is $-56$ Pa, about $10^{-10}$ of $c_{11}$, and it is a softening. The $c$-polarized shear wave has $D_x=e_{15}S_5+\varepsilon_{11}E_x=0$ and drives no transverse component of $\mathbf D$, so its $e_{15}^2/\varepsilon_{11}$ is unchanged. The in-plane shear wave produces no polarization at all.

Mobile carriers can matter far more, if there are enough of them. Let $r$ be their charge density, $\sigma$ the conductivity and $\mathcal D$ the diffusion constant, with no bias current. The current $J=\sigma E-\mathcal D\,\partial_xr$ and charge conservation give $r(\mathcal Dk^2-i\omega)=-ik\sigma E$. Gauss's law, $ik(e_{15}S_5+\varepsilon_{11}E)=r$, then becomes
\[
e_{15}S_5+\left(\varepsilon_{11}+\frac{\sigma}{\mathcal Dk^2-i\omega}\right)E=0 .
\]
The bracket replaces $\varepsilon_{11}$ in (\ref{basal}). For $\sigma\to0$ the insulating result returns; for large $\sigma$ the carriers screen the field and the stiffening disappears. With a rough $10^{12}$ cm$^{-3}$ carriers of mobility $300$ cm$^2$/Vs at $300$ K and $2$ GHz, the change in the stiffening has a magnitude of $0.5\%$ of the insulating value. Its real part is $-0.12\%$ and its imaginary part $0.45\%$ in size, so at this density the carriers mainly damp the wave and barely alter its speed. At $10^{14}$ cm$^{-3}$ the change is already $39\%$, with a real part of $-23\%$, and at $10^{16}$ cm$^{-3}$ the stiffening is almost entirely screened.

\section{The model beside real AlN}

The constants are of the size usual for AlN, but $e_{15}$ is uncertain and enters squared. A rough range of $0.3$ to $0.5$ C/m$^2$ for $|e_{15}|$, with $\varepsilon_{11}$ held fixed, gives a stiffening between $1.1$ and $3.1$ GPa, so the value $2.0$ GPa deserves one significant figure as a statement about the material. Heating by $100$ K, at a rough speed drift of $-25$ ppm/K, lowers $c_{44}$ by about $0.6$ GPa if the density is held fixed; thermal expansion, at a rough $10^{-5}$/K in volume, lowers it by a further $0.1$ to $0.2$ GPa. At a shear strain of $10^{-4}$ the basal wave's own field is $0.005$ MV/cm, far below a rough breakdown field of $10$ MV/cm. Acoustic loss from causes other than carriers and the nonlinear effect of a bias field are left out and not sized here. A thin film can also break the assumption of an unbounded crystal. Consider a $c$-oriented plate much thinner than the wavelength, with thin, light, short-circuited electrodes on its faces. Then $T_3=0$ and $E_z=0$ give $S_3=-(c_{13}/c_{33})S_1$, and the in-plane longitudinal modulus (with $S_2=0$) becomes $c_{11}-c_{13}^2/c_{33}=400-31=369$ GPa. With the present constants that shift exceeds every piezoelectric gain found above; with $c_{13}$ near $100$ GPa it would be about equal to the largest of them. The shear stress $T_5$ must also vanish on the faces, so the $c$-polarized bulk wave does not survive in such a plate and its $2.0$ GPa cannot be carried over. The speeds and gains at the other angles are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Rough AlN constants: c11 c12 c13 c33 c44 = 400 140 110 390 120 GPa
e15 e31 e33 = -0.40 -0.60 1.50 C/m^2
eps11/eps0, eps33/eps0 = 9.0, 10.0
eps11 = 7.9688e-11 F/m, density = 3260 kg/m^3
theta(deg)  vL   vSH   vS (m/s)   dL    dS (GPa, stiffening)
    0    11288.4  6067.1  6067.1   25.412   0.000
   15    11134.9  6084.0  6281.1   18.868   3.268
   30    10821.1  6130.0  6671.7    5.867   8.475
   45    10689.9  6192.2  6761.3    0.009   6.559
   60    10835.0  6253.8  6486.1    1.508   0.850
   75    11011.8  6298.6  6210.2    1.151   0.554
   90    11077.0  6314.8  6117.7    0.000   2.008
basal c-polarized shear: stiffening from 4x4 problem = 2.0078 GPa
basal e15^2/eps11 = 2.0078 GPa
basal c66 = 130.0 GPa, stiffened c44 = 122.0078 GPa
basal K^2 = 1.673 %, K^2/(1+K^2) = 1.646 %
basal shear speed: bare 6067.1, stiffened 6117.7 m/s, rise 0.833 %
c axis: e33^2/eps33 = 25.412 GPa
30 deg: GammaE 11, 33, 13 = 190.000, 322.500, 99.593 GPa
30 deg: gamma1, gamma3 = -0.4330, 1.0250 C/m^2, eps_n = 8.6328e-11 F/m
30 deg: gamma1^2, gamma3^2, gamma1*gamma3 over eps_n = 2.172, 12.170, -5.141 GPa
30 deg: bare moduli L, SH, S = 375.865, 122.500, 136.635 GPa
30 deg: stiffened L, SH, S = 381.732, 122.500, 145.110 GPa
30 deg: couplings gL, gS = 0.6990, -0.8658 C/m^2
30 deg: first order dL, dS = 5.659, 8.683 GPa; second order +-0.205 GPa
30 deg: sum rule |gamma|^2/eps_n = 14.342 GPa
cone with L unstiffened: theta = 45.715 deg, other wave +6.271 GPa
cone with S unstiffened: theta = 67.619 deg, other wave +1.722 GPa
SH-S crossing without stiffening: theta = 69.825 deg
SH-S crossing with stiffening: theta = 69.898 deg
largest S stiffening = 8.8937 GPa at 34.4 deg
  shift from 1 deg to 0.1 deg mesh = 3.6e-03 GPa
Maxwell correction, basal longitudinal modulus = -55.5 Pa
carriers (rough): 1e+12 cm^-3, 300 cm^2/Vs, 300 K, 2 GHz
  wavelength = 3059 nm, sigma/(2 pi eps11) = 9.60 MHz
  relative change of basal stiffening, magnitude = 0.464 %
|e15| from 0.3 to 0.5 C/m^2: stiffening 1.13 to 3.14 GPa
heating 100 K at rough speed drift -25 ppm/K: c44 changes -0.60 GPa
field of basal shear wave at strain 1e-04 = 0.0050 MV/cm
  fraction of rough breakdown field 10 MV/cm = 5.0e-04
\end{verbatim}
